# Which bend overtone state of a C3v Si-H bond mixes with the stretch?: a program that tests the result

```python
"""
Result under test: at a C3v site the two-quantum level of a degenerate (E) bend
splits into A1 + E, and only the A1 state mixes with the stretch fundamental.
Model of a Si-H bond with Si held fixed, energies in meV:
  H = E_s (n_s + 1/2) + (E_b/2) [ P^2/(1+lam q_s)^2 + Q^2/(1+lam q_s)^s ] + extras
  q_s     dimensionless stretch coordinate, lam = stretch length scale / bond length
  Q^2,P^2 squared bend coordinate and momentum, summed over x and y
  s       exponent of the fall of angular stiffness with bond length
Extras: anharmonic bend terms allowed by C3v (threefold and isotropic quartic),
or an x-y asymmetry that breaks C3v.
First-order coupling: W = E_b lam (1 - s/2)/sqrt(2).
"""
import numpy as np
from math import factorial, pi, sqrt
from numpy.polynomial.hermite import hermgauss, hermval
from scipy import constants as sc
from scipy.special import lpmv

# Rough typical values for Si-H at a Si/SiO2 interface; E_s is close to the
# measured fundamental and serves here as the harmonic quantum
E_s, E_b, r0_nm = 260.0, 80.0, 0.148
meV = 1e-3 * sc.e
m_H = sc.m_p + sc.m_e
length_nm = sc.hbar / sqrt(m_H * E_s * meV) * 1e9
lam = length_nm / r0_nm
to_cm = meV / (sc.h * sc.c * 100)

# ---- Characters from overlaps of rotated oscillator wavefunctions ----
nodes, weights = hermgauss(10)
gx, gy = np.meshgrid(nodes, nodes, indexing="ij")
gw = np.outer(weights, weights)


def herm(n, x):
    return hermval(x, [0] * n + [1]) / sqrt(2.0**n * factorial(n) * sqrt(pi))


def character(v, R):
    # the Gaussian factor is invariant, so only the polynomials are rotated
    back = R.T
    rx = back[0, 0] * gx + back[0, 1] * gy
    ry = back[1, 0] * gx + back[1, 1] * gy
    return sum(np.sum(gw * herm(n, gx) * herm(v - n, gy)
                      * herm(n, rx) * herm(v - n, ry)) for n in range(v + 1))


rotations = [np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])
             for a in (0, 2 * pi / 3, 4 * pi / 3)]
group = rotations + [R @ np.diag([1.0, -1.0]) for R in rotations]
table = {"A1": [1, 1, 1, 1, 1, 1], "A2": [1, 1, 1, -1, -1, -1],
         "E": [2, -1, -1, 0, 0, 0]}
chars = {v: np.array([character(v, R) for R in group]) for v in (1, 2, 3)}
mult = {v: [float(np.dot(chars[v], table[k]) / 6) for k in table] for v in chars}
sym_square = [(np.trace(R)**2 + np.trace(R @ R)) / 2 for R in group]
assert np.allclose(chars[2], sym_square, atol=1e-10)
assert np.allclose(mult[1], [0, 0, 1], atol=1e-10)
assert np.allclose(mult[2], [1, 0, 1], atol=1e-10)
assert np.allclose(mult[3], [1, 1, 1], atol=1e-10)

# ---- Operators; the bend basis nx+ny <= NB is closed under rotation ----
NS, NB, M = 12, 10, 15


def oscillator(n):
    a = np.diag(np.sqrt(np.arange(1.0, n)), 1)
    return (a + a.T) / sqrt(2), -(a.T - a) @ (a.T - a) / 2


q1, p2 = oscillator(M)
q2 = q1 @ q1
one = np.eye(M)
pairs = [(i, j) for i in range(NB + 1) for j in range(NB + 1 - i)]
sel = [i * M + j for i, j in pairs]


def bend_op(A, B):
    return np.kron(A, B)[np.ix_(sel, sel)]


X2, Y2 = bend_op(q2, one), bend_op(one, q2)
P2 = bend_op(p2, one) + bend_op(one, p2)
threefold = bend_op(q2 @ q1, one) - 3 * bend_op(q1, q2)
rho4 = bend_op(q2 @ q2, one) + 2 * bend_op(q2, q2) + bend_op(one, q2 @ q2)
qs = oscillator(NS)[0]
qs_val, qs_vec = np.linalg.eigh(qs)


def power(strength, exponent):
    return (qs_vec * (1 + strength * qs_val)**(-exponent)) @ qs_vec.T


def hamiltonian(strength, s=0.0, cubic=0.0, quartic=0.0, mixed=0.0, asym=0.0):
    H = np.kron(np.diag(E_s * (np.arange(NS) + 0.5)), np.eye(len(pairs)))
    H += E_b / 2 * np.kron(power(strength, 2), P2)
    H += E_b / 2 * np.kron(power(strength, s), X2 + Y2)
    static = cubic * threefold + quartic * rho4 + asym * E_b / 2 * (X2 - Y2)
    return H + np.kron(np.eye(NS), static) + mixed * np.kron(qs, threefold)


def bend(i, j):
    return np.eye(len(pairs))[pairs.index((i, j))]


def full(n, b):
    return np.kron(np.eye(NS)[n], b)


b_A1 = (bend(2, 0) + bend(0, 2)) / sqrt(2)
b_E1 = (bend(2, 0) - bend(0, 2)) / sqrt(2)
b_E2 = bend(1, 1)
stretch = full(1, bend(0, 0))
A1, E1, E2 = (full(0, b) for b in (b_A1, b_E1, b_E2))
third = threefold @ bend(0, 0)
third_A1 = full(0, third / np.linalg.norm(third))


def solve(H):
    """Stretch eigenvector, energies and stretch content of overtone levels."""
    val, vec = np.linalg.eigh(H)
    state = vec[:, np.argmax((stretch @ vec)**2)]
    share = (A1 @ vec)**2 + (E1 @ vec)**2 + (E2 @ vec)**2
    top = np.sort(np.argsort(share)[-3:])
    return state, val[top], (stretch @ vec[:, top])**2


# ---- Coupling, mixing weight and A1-E gap ----
gap_to_stretch = E_s - 2 * E_b


def W_formula(strength, s=0.0):
    return E_b * strength * (1 - s / 2) / sqrt(2)


def gap_formula(strength):
    return (E_b * strength)**2 * E_s / (E_s**2 - 4 * E_b**2)


W = W_formula(lam)
H_main = hamiltonian(lam)
W_matrix = stretch @ H_main @ A1
weight_two = np.sin(0.5 * np.arctan(2 * W / gap_to_stretch))**2
state, levels, content = solve(H_main)
weight_full = (A1 @ state)**2
gap_full = levels[2] - levels[0]
assert abs(W_matrix / W - 1) < 0.05          # higher powers of lam remain
assert abs(weight_full / weight_two - 1) < 0.25
assert abs(levels[2] - levels[1]) < 1e-8     # E pair stays degenerate, above A1
assert content[0] > 1e-4 and max(content[1:]) < 1e-15

# Weak coupling: corrections fall as lam^2, so the formulas must become sharp
weak = lam / 10
for s in (0.0, 1.0, 4.0):
    element = stretch @ hamiltonian(weak, s) @ A1
    assert abs(element / W_formula(weak, s) - 1) < 5e-3
state_w, levels_w, _ = solve(hamiltonian(weak))
assert abs((A1 @ state_w)**2 / (W_formula(weak) / gap_to_stretch)**2 - 1) < 5e-3
assert abs((levels_w[2] - levels_w[0]) / gap_formula(weak) - 1) < 1e-2

# Accidental zero: at s = 2 the bend Hamiltonian only scales with bond length
state_zero = solve(hamiltonian(lam, s=2.0))[0]
assert (A1 @ state_zero)**2 < 1e-20

# ---- General C3v Hamiltonian: threefold terms break full rotation symmetry ----
cubic, quartic, mixed = 2.0, 0.2, 1.0
state_g = solve(hamiltonian(lam, 0.0, cubic, quartic, mixed))[0]
weight_A1_g = (A1 @ state_g)**2
weight_E_g = (E1 @ state_g)**2 + (E2 @ state_g)**2
weight_third_g = (third_A1 @ state_g)**2
assert weight_E_g < 1e-20 and weight_A1_g > 1e-4 and weight_third_g > 1e-6
E_to_fundamental = cubic * (bend(1, 0) @ threefold @ b_E1)
assert abs(E_to_fundamental) > 0.1           # E overtone does mix with E states
W_third_equal = W * (E_s - 3 * E_b) / gap_to_stretch

# ---- Site with split bends: C3v broken, one mirror plane kept ----
asym = 0.05
_, levels_b, content_b = solve(hamiltonian(lam, asym=asym))
shares = np.sort(content_b) / content_b.sum()
assert shares[0] < 1e-12 and 0.3 < shares[1] and shares[2] < 0.7
split = E_b * (sqrt(1 + asym) - sqrt(1 - asym))

# ---- Curvature of the sphere on which H moves, bond length fixed ----
B = (sc.hbar**2 / (2 * m_H * (r0_nm * 1e-9)**2)) / meV
u, wu = np.polynomial.legendre.leggauss(200)


def sphere_levels(m):
    L = np.arange(m, m + 46)
    F = np.array([lpmv(m, k, u) for k in L])
    F /= np.sqrt(F**2 @ wu)[:, None]
    V = (F * (wu * E_b**2 / (4 * B) * np.arccos(u)**2)) @ F.T
    return np.linalg.eigvalsh(np.diag(B * L * (L + 1.0)) + V)


curvature = sphere_levels(2)[0] - sphere_levels(0)[1]
assert abs(curvature / (4 * B / 3) - 1) < 0.05

# ---- Morse anharmonicity of the stretch, rough bond energy ----
D = 3000.0
h = 0.12
grid = np.arange(-5, 10, h)
k = np.subtract.outer(np.arange(len(grid)), np.arange(len(grid)))
safe = np.where(k == 0, 1, k)
kin = np.where(k == 0, pi**2 / 3, 2 * (-1.0)**np.abs(k) / safe**2) / h**2
morse = D * (1 - np.exp(-sqrt(E_s / (2 * D)) * grid))**2
ev = np.linalg.eigvalsh(E_s / 2 * kin + np.diag(morse))
E_morse = ev[1] - ev[0]
assert abs(E_morse - (E_s - E_s**2 / (2 * D))) < 0.05
weight_morse = np.sin(0.5 * np.arctan(2 * W / (E_morse - 2 * E_b)))**2

# ---- Recoil of Si and thermal excitation of the bend ----
recoil = sqrt(1 + m_H / (28.0855 * sc.atomic_mass)) - 1
T = 400.0
hot = 1 - (1 - np.exp(-E_b * meV / (sc.k * T)))**2

print(f"stretch quantum: {E_s:.0f} meV")
print(f"bend quantum: {E_b:.0f} meV")
print(f"bond length: {r0_nm:.3f} nm")
for v in (1, 2, 3):
    n = [int(round(x)) for x in mult[v]]
    print(f"bend level v={v}: copies of A1, A2, E = {n[0]}, {n[1]}, {n[2]}")
c2 = [int(round(chars[2][i])) for i in (0, 1, 3)]
print(f"characters at v=2 for 1, C3, mirror: {c2[0]}, {c2[1]}, {c2[2]}")
print(f"stretch length scale: {length_nm:.5f} nm")
print(f"lam: {lam:.4f}")
print(f"stretch minus two bend quanta: {gap_to_stretch:.0f} meV")
print(f"coupling W, formula: {W:.2f} meV = {W * to_cm:.1f} cm^-1")
print(f"coupling W, full matrix element: {W_matrix:.2f} meV")
print(f"A1 overtone weight in stretch, two-level: {100 * weight_two:.3f} %")
print(f"A1 overtone weight in stretch, full: {100 * weight_full:.3f} %")
print(f"E above A1, formula: {gap_formula(lam):.3f} meV")
print(f"E above A1, full: {gap_full:.3f} meV = {gap_full * to_cm:.2f} cm^-1")
print("General C3v case, anharmonic terms chosen large for Si-H")
print(f"  cubic, quartic, mixed terms: {cubic}, {quartic}, {mixed} meV")
print(f"  A1 overtone weight in stretch: {100 * weight_A1_g:.3f} %")
print(f"  E overtone weight in stretch: {weight_E_g:.0e} (rounding noise)")
print(f"  third-level A1 (l=3) weight in stretch: {100 * weight_third_g:.3f} %")
print(f"  E overtone to bend fundamental: {E_to_fundamental:.2f} meV")
print("Site with split bends (C3v broken)")
print(f"  stiffness asymmetry: +-{100 * asym:.0f} %, bend splitting {split:.2f} meV")
for e, c in zip(levels_b - levels_b[1], content_b):
    print(f"  overtone at {e:+.2f} meV: stretch content {100 * c:.3f} %")
print("Neglected effects")
print(f"  rotational constant B: {B:.3f} meV")
print(f"  sphere curvature, E above A1: {curvature:.2f} meV")
print(f"  Morse bond energy (rough): {D / 1000:.1f} eV")
print(f"  Morse fundamental, stretch quantum taken as harmonic: {E_morse:.1f} meV")
print(f"  two-level weight with that value, W unchanged: {100 * weight_morse:.3f} %")
print(f"  free-Si recoil, change of length scale: {100 * recoil:.1f} %")
print(f"  at least one quantum in the bend pair at {T:.0f} K: {100 * hot:.1f} %")
print(f"  stretch minus three bend quanta: {E_s - 3 * E_b:.0f} meV")
print(f"  third-level coupling for equal mixing: {W_third_equal:.2f} meV")
print("tests ok")
```

Printed output:

```
stretch quantum: 260 meV
bend quantum: 80 meV
bond length: 0.148 nm
bend level v=1: copies of A1, A2, E = 0, 0, 1
bend level v=2: copies of A1, A2, E = 1, 0, 1
bend level v=3: copies of A1, A2, E = 1, 1, 1
characters at v=2 for 1, C3, mirror: 3, 0, 1
stretch length scale: 0.01263 nm
lam: 0.0853
stretch minus two bend quanta: 100 meV
coupling W, formula: 4.83 meV = 38.9 cm^-1
coupling W, full matrix element: 4.94 meV
A1 overtone weight in stretch, two-level: 0.231 %
A1 overtone weight in stretch, full: 0.224 %
E above A1, formula: 0.289 meV
E above A1, full: 0.287 meV = 2.32 cm^-1
General C3v case, anharmonic terms chosen large for Si-H
  cubic, quartic, mixed terms: 2.0, 0.2, 1.0 meV
  A1 overtone weight in stretch: 0.337 %
  E overtone weight in stretch: 3e-30 (rounding noise)
  third-level A1 (l=3) weight in stretch: 0.994 %
  E overtone to bend fundamental: 4.24 meV
Site with split bends (C3v broken)
  stiffness asymmetry: +-5 %, bend splitting 4.00 meV
  overtone at -4.13 meV: stretch content 0.108 %
  overtone at +0.00 meV: stretch content 0.000 %
  overtone at +3.84 meV: stretch content 0.122 %
Neglected effects
  rotational constant B: 0.947 meV
  sphere curvature, E above A1: 1.28 meV
  Morse bond energy (rough): 3.0 eV
  Morse fundamental, stretch quantum taken as harmonic: 248.7 meV
  two-level weight with that value, W unchanged: 0.293 %
  free-Si recoil, change of length scale: 1.8 %
  at least one quantum in the bend pair at 400 K: 18.7 %
  stretch minus three bend quanta: 20 meV
  third-level coupling for equal mixing: 0.97 meV
tests ok
```
